\section*{How Much Trap Energy Does a Frequency Scan Cover?}

\section{Problem}

A capacitor consists of a metal gate, a high-k oxide on a thin SiO$_2$ interlayer, and n-type silicon. Its interface traps are studied by the conductance method. At each frequency $f$ the gate bias is swept through depletion, the parallel conductance $G_p$ of the traps is extracted from the measured admittance, and the position of the Fermi energy at the silicon surface is noted where $G_p/\omega$ is largest, with $\omega=2\pi f$. This position is the probed trap energy at that frequency. We give it as a depth $D=E_c-E_F$ below the conduction-band edge at the surface.

The frequency is scanned from 1~kHz to 1~MHz, first at 300~K and then at 77~K. Assume that the capture cross-section $\sigma$ does not depend on the trap energy. How wide is the interval of probed energies at each temperature?

For the position of the interval take $\sigma=10^{-15}$~cm$^2$ and a doping of $10^{16}$~cm$^{-3}$, both rough values for such a test capacitor. The conduction-band density of states $N_c$ and the mean thermal speed $v$ follow from the electron masses of silicon, where $v$ is approximated by using the conductivity mass:
\begin{align*}
300\ \text{K}:&\quad N_c=2.744\times10^{19}\ \text{cm}^{-3},\quad v=2.117\times10^{7}\ \text{cm/s},\\
77\ \text{K}:&\quad N_c=3.568\times10^{18}\ \text{cm}^{-3},\quad v=1.073\times10^{7}\ \text{cm/s}.
\end{align*}

\section{A tempting solution}

A trap responds with a time constant $\tau=e^{D/kT}/(\sigma vN_c)$, and the conductance peaks at $\omega\tau\approx1.98$. At 300~K, $\sigma vN_c=5.81\times10^{11}$~s$^{-1}$ and $kT=0.02585$~eV. Hence
\begin{align*}
D(1\ \text{MHz})&=0.02585\,\ln\frac{5.81\times10^{11}\times1.98}{6.283\times10^{6}}=0.313\ \text{eV},\\
D(1\ \text{kHz})&=0.02585\,\ln\frac{5.81\times10^{11}\times1.98}{6.283\times10^{3}}=0.492\ \text{eV}.
\end{align*}
The width is about 0.18~eV. The depth of a trap is a property of the trap, and cooling the sample does not move it. The frequency axis has therefore been calibrated once and for all: 1~MHz means 0.313~eV and 1~kHz means 0.492~eV. At 77~K the same scan covers the same 0.18~eV, with less thermal smearing.

\section{Where it fails}

The result at 300~K is right. The error is in the step from ``the trap depth does not change'' to ``the frequency that addresses the trap does not change''. Frequency selects a response time, and the relation between response time and depth contains the temperature in an exponent.

Consider the trap assigned to 1~MHz. With the Fermi energy at its depth of 0.313~eV, the time constant at 300~K is $1.98/(6.283\times10^6\ \text{s}^{-1})\approx3\times10^{-7}$~s. At 77~K, $kT=0.006635$~eV and $\sigma vN_c=3.83\times10^{10}$~s$^{-1}$, so the same formula gives
\[
\tau=\frac{e^{0.3133/0.006635}}{3.83\times10^{10}\ \text{s}^{-1}}\approx8\times10^{9}\ \text{s},
\]
more than two centuries. In this model the trap is frozen on the time scale of any measurement, and the conductance at 1~MHz must come from other, shallower traps. The calibration has to be derived anew with $T$ kept in it.

\section{Right solution}

\subsection{Response of one trap level}

Let $f_t$ be the probability that a level at energy $E$ is occupied, and $n_s$ the electron density at the silicon surface. We let the traps exchange electrons with the conduction band alone. Capture needs a free electron and an empty trap, while emission needs a filled trap:
\begin{equation}
\frac{df_t}{dt}=\sigma v n_s(1-f_t)-e\,f_t .
\label{rate}
\end{equation}
In the steady state the two terms balance at the equilibrium occupancy $f_0$, which fixes the emission rate:
\begin{equation}
e=\sigma v n_s\,\frac{1-f_0}{f_0}.
\label{emission}
\end{equation}

A small change $\delta\psi$ of the surface potential lowers the electron energy there by $q\delta\psi$, with $q>0$ the elementary charge. For a non-degenerate electron gas the density is multiplied by $e^{q\delta\psi/kT}\approx1+u$, where $u=q\delta\psi/kT\ll1$. The trap level moves together with the band edge, so its depth and its emission rate $e$ stay fixed. Put $f_t=f_0+\delta f$ in Eq.~(\ref{rate}) and keep first-order terms:
\[
\frac{d\,\delta f}{dt}=\sigma v n_s(1-f_0)\,u-(\sigma v n_s+e)\,\delta f .
\]
By Eq.~(\ref{emission}),
\[
\sigma v n_s+e=\sigma v n_s\left(1+\frac{1-f_0}{f_0}\right)=\frac{\sigma v n_s}{f_0}=\frac{1}{\tau f_0},
\qquad \tau\equiv\frac{1}{\sigma v n_s}.
\]
For a signal proportional to $e^{j\omega t}$ the time derivative becomes $j\omega$, and
\[
\left(j\omega+\frac{1}{\tau f_0}\right)\delta f=\frac{(1-f_0)\,u}{\tau}.
\]
Multiplication by $\tau f_0$ gives
\begin{equation}
\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\,\frac{q\,\delta\psi}{kT}.
\label{level}
\end{equation}

\subsection{Sum over the levels}

Let $D_{it}$ be the number of traps per area and energy, nearly constant over a few $kT$. When $\delta\psi$ rises, electrons flow from the bulk to the interface, which is a conventional current in the opposite direction, driven by $\delta\psi$. Its density is $j\omega q\int D_{it}\,\delta f\,dE$, so the trap admittance per area is
\[
Y=\frac{j\omega q^2D_{it}}{kT}\int\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\,dE .
\]
The Fermi function obeys $df_0/dE=-f_0(1-f_0)/kT$. As $E$ runs from far below to far above $E_F$, $f_0$ runs from 1 to 0; the minus sign reverses the limits. The time $\tau$ depends on $n_s$, not on $E$, because $\sigma$ is constant. Thus
\[
Y=j\omega q^2D_{it}\int_0^1\frac{df_0}{1+j\omega\tau f_0}.
\]
Multiplying numerator and denominator by $1-j\omega\tau f_0$ and taking the real part,
\begin{equation}
\frac{G_p}{\omega}=q^2D_{it}\int_0^1\frac{\omega\tau f_0}{1+(\omega\tau f_0)^2}\,df_0
=q^2D_{it}\,\frac{\ln(1+x^2)}{2x},\qquad x=\omega\tau .
\label{loss}
\end{equation}

\subsection{The peak}

The bias sweep changes $n_s$ and hence $x$. Differentiating,
\[
\frac{d}{dx}\,\frac{\ln(1+x^2)}{2x}=\frac{1}{1+x^2}-\frac{\ln(1+x^2)}{2x^2}=0
\quad\Longrightarrow\quad
\frac{2x^2}{1+x^2}=\ln(1+x^2).
\]
To count the solutions, set $s=x^2$ and $F(s)=2s/(1+s)-\ln(1+s)$. Its derivative is $(1-s)/(1+s)^2$. Starting from $F(0)=0$, the function rises until $s=1$ and then falls without bound, so it has one positive zero, where it changes from positive to negative. Since the slope of $G_p/\omega$ has the sign of $F$, this is a maximum. Numerically
\begin{equation}
x_p=1.980 .
\label{xp}
\end{equation}
This is a pure number, the same at every frequency and temperature within the model.

\subsection{From frequency to energy}

In depletion the surface density is $n_s=N_ce^{-D/kT}$, so $\tau=e^{D/kT}/(\sigma vN_c)$. The peak condition $\tau=x_p/\omega$ becomes
\begin{equation}
e^{D/kT}=\frac{\sigma vN_cx_p}{\omega}
\quad\Longrightarrow\quad
D=kT\ln\frac{\sigma vN_cx_p}{\omega}.
\label{depth}
\end{equation}
A lower frequency probes a deeper trap. Subtracting the depths at the two ends of the scan cancels everything in the logarithm except the frequencies:
\begin{equation}
\Delta E=D(f_{lo})-D(f_{hi})=kT\ln\frac{f_{hi}}{f_{lo}} .
\label{width}
\end{equation}
For three decades, $\ln1000=6.908$, and
\begin{align*}
300\ \text{K}:&\quad \Delta E=0.02585\times6.908=0.179\ \text{eV}\approx0.18\ \text{eV},\\
77\ \text{K}:&\quad \Delta E=0.006635\times6.908=0.046\ \text{eV}.
\end{align*}

As a test of the chain from Eq.~(\ref{level}) to Eq.~(\ref{width}), the conductance was summed level by level, with Fermi--Dirac statistics for $n_s$, and its peaks were located numerically. The widths found were 0.1786 and 0.0458~eV, equal to Eq.~(\ref{width}) to the digits given. These and the other numerical results appear in the output below.

\section{Reading the result}

\subsection{Width and position}

At 77~K, Eq.~(\ref{depth}) puts the ends of the interval at
\begin{align*}
D(1\ \text{MHz})&=0.006635\,\ln\frac{3.83\times10^{10}\times1.98}{6.283\times10^{6}}=0.062\ \text{eV},\\
D(1\ \text{kHz})&=0.062+0.046=0.108\ \text{eV}.
\end{align*}
Cooling has narrowed the interval by the factor $300/77=3.9$ and moved it towards the band edge. The two intervals do not overlap: between 0.108 and 0.313~eV lies a stretch of 0.205~eV where neither scan places its peak, although the readings nearest to it also collect traps just inside its edges. It can be filled by measuring at temperatures in between, since the depth probed at 1~MHz moves continuously from 0.062 to 0.313~eV on warming.

Widening the frequency range at 77~K is no practical substitute. To reach the 300~K width one needs $3\times300/77=11.7$ decades. Starting from 1~MHz, the lowest frequency would be about $2\times10^{-6}$~Hz, with a period of nearly six days.

The cross-section enters the position but not the width. A $\sigma$ ten times smaller makes the interval shallower by $kT\ln10$, which is 0.060~eV at 300~K and 0.015~eV at 77~K. The same holds for a thermally activated cross-section $\sigma_\infty e^{-E_b/kT}$ with one barrier $E_b$ for all traps: Eq.~(\ref{depth}) then contains $\sigma_\infty$ in place of $\sigma$ and an extra term $-E_b$, which cancels in the difference.

\subsection{What one reading contains}

The interval is the travel of the peak. Each reading also collects traps around the Fermi energy. By Eq.~(\ref{level}), a level contributes to $G_p/\omega$ at the peak in proportion to
\[
\frac{f_0^2(1-f_0)}{1+x_p^2f_0^2},
\]
whose full width at half maximum is $2.86\,kT$. (The output below shows 2.84 because it counts whole steps of a grid with spacing $0.02\,kT$.) This is 0.074~eV at 300~K and 0.019~eV at 77~K. Travel and smear both scale with $T$, and their ratio is $6.908/2.86=2.4$ at either temperature. Cooling gives finer energy resolution over a proportionally shorter interval; in both cases a three-decade scan has room for three readings whose centres lie one full width apart.

\section{When the cross-section varies with energy}

Suppose that $\sigma$ falls exponentially with trap depth $D_t$, $\sigma=\sigma_me^{-g(D_t-D_m)}$, where $\sigma_m$ is its value at a reference depth $D_m$. Let $\tau_F$ be the time constant of traps at the Fermi energy. A trap at energy $\varepsilon$ above $E_F$ has $D_t=D-\varepsilon$ and therefore $\tau=\tau_Fe^{-g\varepsilon}$. For given $g$ and $T$, the sum over $\varepsilon$ then depends on frequency and bias through $\omega\tau_F$ alone. Its peak lies at a fixed value $x_g$ of this product, in general different from 1.98. Taking the logarithm of
\[
\frac{x_g}{\omega}=\tau_F=\frac{e^{D/kT}\,e^{g(D-D_m)}}{\sigma_mvN_c}
\]
gives
\[
D\left(\frac{1}{kT}+g\right)=\ln\frac{\sigma_mvN_cx_g}{\omega}+gD_m .
\]
Subtraction at the two frequencies removes all constants:
\begin{equation}
\Delta E=\frac{\ln(f_{hi}/f_{lo})}{1/kT+g},\qquad \frac1{kT}+g>0 .
\label{sloped}
\end{equation}
For $g=0$ this returns Eq.~(\ref{width}).

Take a change of one decade per 0.2~eV, so $|g|=\ln10/0.2=11.5$~eV$^{-1}$. At 300~K, $1/kT=38.7$~eV$^{-1}$. The width becomes $6.908/50.2=0.138$~eV if $\sigma$ falls with depth and $6.908/27.2=0.254$~eV if it rises, that is, 23\% less or 42\% more than the constant-$\sigma$ value. At 77~K, $1/kT=150.7$~eV$^{-1}$ dominates the denominator, and the widths are 0.043 and 0.050~eV, changes of 7\% and 8\%. The level-by-level sum reproduces all four widths. The assumption of constant $\sigma$ thus matters more for the 300~K figure than for the 77~K figure, for the same slope $g$.

\section{The model beside a real gate stack}

In a real stack the surface potential varies from place to place because of fixed charge in the oxide. Take a Gaussian spread with a standard deviation of 30~meV, a rough value, at both temperatures. If $D_{it}$ is constant over all the energies that this spread brings in, and the spread itself does not change with bias (in a real stack it varies somewhat with the depletion and trap capacitances), averaging $G_p/\omega$ over it leaves the peak travel at 0.179 and 0.046~eV. The reason is that the uniform-interface response depends on $D/kT+\ln\omega$; averaging over shifts of $D$ keeps this dependence, so the averaged peak moves at the same rate. The spread, 0.071~eV wide at half maximum, also adds little to the smear in trap energy: the full width of one reading grows from 0.074 to 0.079~eV at 300~K and from 0.019 to 0.022~eV at 77~K. A patch of the interface contributes strongly only if its own Fermi depth fits the frequency: by Eq.~(\ref{loss}), its response falls to half the maximum at $x=0.44$ and $x=12.6$, which lie $kT\ln(12.6/0.44)=3.4\,kT$ apart in depth. At 77~K this is 0.022~eV, about half of the interval, so the two end readings still come mainly from different traps. What the spread does is lower and broaden the conductance peak in the bias sweep and move it slightly deeper, by about 3~meV at 300~K and 2~meV at 77~K, equally at both ends of the scan.

A second assumption that real stacks can break is that all traps sit at the interface. If a trap lies a distance $y$ inside the SiO$_2$ interlayer, tunnelling multiplies its time constant by $e^{2\kappa y}$. With a barrier of 3.1~eV and an effective mass of 0.42 electron masses, both rough, $\kappa=5.85$~nm$^{-1}$. For $y=0.1$~nm the exponent is 1.17. Reading the depth from the frequency by Eq.~(\ref{depth}) then overestimates it by $1.17\,kT$, or 0.030~eV at 300~K and 0.008~eV at 77~K. If all traps lie at the same $y$ and $\kappa$ is taken to be the same for all of them, the width is unchanged. If they are spread in distance at one energy, frequency scans distance instead, and no longer stands for energy alone. Three decades then cover up to $6.908/(2\times5.85)=0.59$~nm. The full distance is reached only for a level well shallower than the 1~MHz depth of Eq.~(\ref{depth}), for which the scan starts some way inside the oxide, and only if the interlayer is thick enough to contain it; a deeper level is too slow for the highest frequencies even at the interface, and the distance scanned is shorter.

Four further conditions can be checked with the numbers of the example.

\begin{itemize}
\item \textbf{Depletion.} The surface Fermi energy must lie deeper than in the bulk. At 300~K the bulk depth is 0.205~eV, well above the interval in energy. At 77~K, with donors 45~meV deep and 36\% of them ionized, it is 0.046~eV, against 0.062~eV for the 1~MHz peak. The margin is 0.017~eV, or $2.5\,kT$, so a cross-section more than about $e^{2.5}\approx12$ times smaller would push this peak out of depletion. These numbers treat the donor as a single level. For phosphorus, the low-lying excited donor states reduce the ionized fraction to about 27\% and the margin to about 0.015~eV, which lowers the factor of 12 to about 9. The margin is also smaller than the 30~meV spread assumed above. With that spread, about a quarter of the area would not be in depletion at this peak, although in this model it supplies only about 4\% of the signal. (That the bulk depth equals the interval width here is a coincidence of the chosen doping.)

\item \textbf{Electrons alone.} At the deepest point for constant $\sigma$, 0.492~eV at 300~K, the hole density at the surface is 0.3 to 0.5\% of the electron density, depending on the valence-band density of states used. Hole capture is then negligible if the hole cross-section is comparable with $\sigma$. The 0.254~eV interval for a rising $\sigma$ is less safe: with $\sigma=10^{-15}$~cm$^2$ at its middle it reaches about 0.54~eV, where the hole density exceeds 10\% of the electron density.

\item \textbf{No degeneracy.} The exponential law for $n_s$ is in error by about $3\times10^{-5}$ of its value at the shallowest point, 0.062~eV at 77~K.

\item \textbf{Small signal.} A surface-potential amplitude of 10~mV is $0.39\,kT/q$ at 300~K but $1.51\,kT/q$ at 77~K. Integrating Eq.~(\ref{rate}) in time for a level at the Fermi energy, with $\omega\tau=1.98$, gives a loss per unit signal 1\% below the linear value at 300~K and 18\% below it at 77~K. To keep the same ratio to $kT/q$, the amplitude must be reduced to $10\times77/300=2.6$~mV.
\end{itemize}

\section*{Computed results}
\begin{verbatim}
omega*tau at the conductance peak: 1.9803
ln(f_hi/f_lo): 6.9078
masses/m0: density of states 1.061, speed 0.258
sigma 1e-15 cm2, doping 1e+16 cm-3
full width at half maximum of one reading: 2.84 kT
assumed potential spread (std): 30 meV
--- T = 300 K: kT = 25.852 meV
Nc = 2.744e+19 cm-3, v = 2.117e+07 cm/s
probed depth at 1 MHz: 0.3133 eV
probed depth at 1 kHz: 0.4918 eV
width from level sum: 0.1786 eV
width from kT ln(f_hi/f_lo): 0.1786 eV
width, sigma falling 10x per 0.2 eV deeper: 0.1376 eV
width, sigma rising 10x per 0.2 eV deeper: 0.2543 eV
shift if sigma is 10x smaller: 0.0595 eV shallower
shift if v uses the density-of-states mass: 0.0183 eV
thermal smear of one reading (FWHM): 0.0734 eV
peak travel with potential fluctuations: 0.1786 eV
degeneracy error of n_s at 1 MHz peak: 1.9e-06
ionized donor fraction in bulk: 0.996
bulk Fermi depth: 0.2048 eV
10 mV ac amplitude / (kT/q): 0.39
loss of level at E_F, 10 mV / small-signal: 0.987
--- T = 77 K: kT = 6.635 meV
Nc = 3.568e+18 cm-3, v = 1.073e+07 cm/s
probed depth at 1 MHz: 0.0624 eV
probed depth at 1 kHz: 0.1082 eV
width from level sum: 0.0458 eV
width from kT ln(f_hi/f_lo): 0.0458 eV
width, sigma falling 10x per 0.2 eV deeper: 0.0426 eV
width, sigma rising 10x per 0.2 eV deeper: 0.0496 eV
shift if sigma is 10x smaller: 0.0153 eV shallower
shift if v uses the density-of-states mass: 0.0047 eV
thermal smear of one reading (FWHM): 0.0188 eV
peak travel with potential fluctuations: 0.0458 eV
degeneracy error of n_s at 1 MHz peak: 2.9e-05
ionized donor fraction in bulk: 0.360
bulk Fermi depth: 0.0458 eV
10 mV ac amplitude / (kT/q): 1.51
loss of level at E_F, 10 mV / small-signal: 0.821
--- comparison and remaining neglected effects
gap between the two intervals: 0.2051 eV
width ratio 300 K / 77 K: 3.896
decades needed at 77 K for the 300 K width: 11.69
FWHM of the potential fluctuations: 0.0706 eV
hole/electron density at 300 K, 1 kHz peak: 3.4e-03
tunnelling decay constant in SiO2: 5.85 1/nm
oxide distance scanned by the same frequencies: 0.59 nm
energy error for a trap 0.1 nm deep, 300 K: 0.0302 eV
energy error for a trap 0.1 nm deep, 77 K: 0.0078 eV
\end{verbatim}
